**Zero of the infrared reflectivity of an undamped polar crystal**

For a half-space in vacuum at normal incidence, the reflectivity R vanishes at w_null² = (e_inf·w_LO² − w_TO²)/(e_inf − 1). Here w_TO and w_LO are the transverse and longitudinal phonon wavenumbers, and e_inf is the electronic permittivity. The program asserts that this formula agrees with a numerical minimization of R obtained from the driven lattice equations and field matching at the surface. It also asserts that a scan from 1 to 1500 cm⁻¹ finds a single null, that R = 1 between the phonon frequencies, and that the half-space reflectivity agrees with direct integration of the wave equation through an opaque damped slab. For the GaAs parameters 268 cm⁻¹, 292 cm⁻¹ and 10.9, the output places the null at 294.3 cm⁻¹, which is 2.3 cm⁻¹ above LO. With a phonon damping of 2.5 cm⁻¹, the null becomes a minimum of R = 0.013 at 294.6 cm⁻¹, and R at LO falls from 1 to 0.18. Free electrons at 10¹⁷ cm⁻³, taken without scattering, move the undamped null to 298.8 cm⁻¹.

## Numerical check

```python
# Result under test: an undamped polar crystal (half-space, normal incidence,
# vacuum outside) has zero reflectivity where its permittivity equals 1, at
#   w_null^2 = (e_inf*w_LO^2 - w_TO^2)/(e_inf - 1),
# which lies above w_LO; at w_LO itself the reflectivity is 1.
# Symbols: w_TO, w_LO transverse and longitudinal phonon wavenumbers (cm^-1),
# e_inf electronic permittivity, gamma phonon damping (cm^-1),
# R reflectivity. Time factor exp(-i w t).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eig
from scipy.optimize import brentq, minimize_scalar

W_TO, W_LO, E_INF = 268.0, 292.0, 10.9


def permittivity(w, gamma=0.0):
    s = w**2 + 1j * gamma * w
    return E_INF * (W_LO**2 - s) / (W_TO**2 - s)


def reflectivity(eps):
    n = np.sqrt(np.asarray(eps, dtype=complex))
    n = np.where(n.imag < 0, -n, n)
    return np.abs((1 - n) / (1 + n))**2


def null_formula(to=W_TO, lo=W_LO, e_inf=E_INF):
    return np.sqrt((e_inf * lo**2 - to**2) / (e_inf - 1))


coupling = np.sqrt(E_INF * (W_LO**2 - W_TO**2))


def driven_permittivity(w, gamma=0.0):
    """Solve the driven ion motion and polarization for unit field."""
    matrix = np.array([[W_TO**2 - w**2 - 1j * gamma * w, 0],
                       [-coupling, 1]], dtype=complex)
    motion, polarization = np.linalg.solve(matrix, [coupling, E_INF - 1])
    return 1 + polarization


def matched_reflectivity(w):
    """Solve continuity of tangential E and H for r and t."""
    n = np.sqrt(complex(driven_permittivity(w)))
    r, t = np.linalg.solve(np.array([[-1, 1], [1, n]]), [1, 1])
    return abs(r)**2


def slab_reflectivity(w, eps, thickness_um):
    """Integrate the wave equation from the far face to the front face."""
    x = 2 * np.pi * w * thickness_um * 1e-4
    sol = solve_ivp(lambda z, y: [y[1], -eps * y[0]], (x, 0),
                    np.array([1, 1j], dtype=complex),
                    method="DOP853", rtol=1e-9, atol=1e-12)
    field, slope = sol.y[:, -1]
    return abs((field + 1j * slope) / (field - 1j * slope))**2


# Longitudinal vibration with its own depolarizing field, as an eigenproblem
values = eig(np.array([[W_TO**2, -coupling], [coupling, E_INF]]),
             np.diag([1.0, 0.0]), right=False)
longitudinal = np.sqrt(np.min(np.abs(values)))
assert abs(longitudinal - W_LO) < 1e-6

# Driven motion against the factorized permittivity
for w in (50.0, 200.0, 280.0, 294.0, 350.0):
    for g in (0.0, 2.5):
        assert abs(driven_permittivity(w, g) - permittivity(w, g)) < 1e-9

# Null found by minimizing the matched reflectivity
w_null = null_formula()
search = minimize_scalar(matched_reflectivity, bounds=(W_LO, 330),
                         method="bounded", options={"xatol": 1e-9})
assert abs(search.x - w_null) < 1e-4 and search.fun < 1e-9
assert matched_reflectivity(W_LO) > 1 - 1e-5

# Shape of the whole undamped spectrum: one null, full reflection in the band
grid = np.arange(1.005, 1500, 0.01)
R_grid = reflectivity(permittivity(grid))
inner = R_grid[1:-1]
dips = (inner < R_grid[:-2]) & (inner < R_grid[2:]) & (inner < 0.5)
assert dips.sum() == 1 and abs(grid[1:-1][dips][0] - w_null) < 0.02
band = (grid > W_TO) & (grid < W_LO)
assert np.max(np.abs(R_grid[band] - 1)) < 1e-9
assert np.min(R_grid[grid < W_TO]) > 0.3

# Half-space reflectivity against the wave equation in an opaque slab
GAMMA = 2.5
for w in (280.0, W_LO, w_null, 296.0):
    eps = permittivity(w, GAMMA)
    assert abs(slab_reflectivity(w, eps, 200) - reflectivity(eps)) < 1e-4

# Wafer of zero permittivity: the field is linear in depth
WAFER_UM = 350.0
half_phase = np.pi * W_LO * WAFER_UM * 1e-4
R_wafer_LO = half_phase**2 / (1 + half_phase**2)
assert abs(slab_reflectivity(W_LO, 0.0, WAFER_UM) - R_wafer_LO) < 1e-7


# Weak-damping law for the residual reflectivity at the undamped null
def residual_law(gamma):
    shift = (gamma * w_null * (E_INF - 1)**2
             / (E_INF * (W_LO**2 - W_TO**2)))
    return shift**2 / 16


R_small = reflectivity(permittivity(w_null, 0.01))
assert abs(residual_law(0.01) / R_small - 1) < 1e-3

fine = np.arange(285, 320, 0.001)
R_damped = reflectivity(permittivity(fine, GAMMA))
w_min, R_min = fine[np.argmin(R_damped)], np.min(R_damped)
assert R_min > 0 and W_LO < w_min < w_null + 1.5
kappa = np.sqrt(permittivity(w_null, GAMMA)).imag
depth_um = 1e4 / (4 * np.pi * w_null * kappa)

gap = w_null - W_LO
gap_estimate = (W_LO**2 - W_TO**2) / (2 * W_LO * (E_INF - 1))
assert abs(gap_estimate / gap - 1) < 0.01
energy_meV = const.h * const.c * w_null * 100 / const.e * 1e3

print(f"TO wavenumber: {W_TO:.1f} cm^-1")
print(f"LO wavenumber: {W_LO:.1f} cm^-1")
print(f"electronic permittivity: {E_INF:.1f} (no unit)")
print(f"static permittivity: {permittivity(0.0).real:.2f} (no unit)")
print(f"LO from eigenproblem: {longitudinal:.4f} cm^-1")
print(f"null squared, formula: {w_null**2:.1f} cm^-2")
print(f"null, formula: {w_null:.3f} cm^-1")
print(f"null, numerical search: {search.x:.3f} cm^-1")
print(f"null as vacuum wavelength: {1e4 / w_null:.2f} um")
print(f"null as photon energy: {energy_meV:.2f} meV")
print(f"null minus LO: {gap:.3f} cm^-1")
print(f"null minus LO, short estimate: {gap_estimate:.3f} cm^-1")
print("undamped spectrum: wavenumber (cm^-1), permittivity, R")
for w in (100, 250, 280, 292, 293, w_null, 295, 296, 300, 320, 400):
    eps = permittivity(float(w)).real
    print(f"  {w:8.3f}  {eps + 0.0:9.4f}  {reflectivity(eps):.4f}")

print(f"rough phonon damping: {GAMMA:.1f} cm^-1")
print(f"damped R at LO: {reflectivity(permittivity(W_LO, GAMMA)):.4f}")
print("damped R at undamped null: "
      f"{reflectivity(permittivity(w_null, GAMMA)):.4f}")
print(f"same R from weak-damping law: {residual_law(GAMMA):.4f}")
print(f"damped minimum position: {w_min:.2f} cm^-1")
print(f"damped minimum R: {R_min:.4f}")
print(f"intensity decay depth at null, damped: {depth_um:.1f} um")

# Free electrons without scattering lower the permittivity
MASS = 0.067
print(f"rough electron mass: {MASS:.3f} free-electron masses")
for density in (1e16, 1e17):
    plasma = np.sqrt(density * 1e6 * const.e**2
                     / (const.epsilon_0 * MASS * const.m_e))
    plasma /= 2 * np.pi * const.c * 100

    def doped(w):
        return permittivity(w).real - (plasma / w)**2

    root = brentq(lambda w: doped(w) - 1, W_LO, 400)
    assert reflectivity(doped(root)) < 1e-12 and root > w_null
    print(f"electrons {density:.0e} cm^-3: bare plasma {plasma:.1f} cm^-1")
    print(f"  upper null: {root:.2f} cm^-1; R at undoped null: "
          f"{reflectivity(doped(w_null)):.4f}")

STIFFENING, E_SPREAD, GAP_EV = 4.0, 0.3, 1.42
cold = null_formula(W_TO + STIFFENING, W_LO + STIFFENING)
print(f"rough stiffening of both modes on cooling: {STIFFENING:.1f} cm^-1")
print(f"  null then: {cold:.2f} cm^-1; above its LO by "
      f"{cold - W_LO - STIFFENING:.3f} cm^-1")
spread = null_formula(e_inf=E_INF + E_SPREAD) - w_null
print(f"null shift for e_inf raised by {E_SPREAD}: {spread:.3f} cm^-1")
ratio = (energy_meV / 1e3 / GAP_EV)**2
e_bound = 1 + (E_INF - 1) / (1 - ratio)
dispersion = null_formula(e_inf=e_bound) - w_null
print(f"rough band gap: {GAP_EV:.2f} eV")
print(f"null shift, electronic dispersion bound: {dispersion:.5f} cm^-1")
print(f"undamped wafer of {WAFER_UM:.0f} um, R at LO: {R_wafer_LO:.5f}")
print("every check passed")
```

Printed output:

```
TO wavenumber: 268.0 cm^-1
LO wavenumber: 292.0 cm^-1
electronic permittivity: 10.9 (no unit)
static permittivity: 12.94 (no unit)
LO from eigenproblem: 292.0000 cm^-1
null squared, formula: 86621.6 cm^-2
null, formula: 294.315 cm^-1
null, numerical search: 294.315 cm^-1
null as vacuum wavelength: 33.98 um
null as photon energy: 36.49 meV
null minus LO: 2.315 cm^-1
null minus LO, short estimate: 2.325 cm^-1
undamped spectrum: wavenumber (cm^-1), permittivity, R
   100.000    13.2696  0.3240
   250.000    26.6117  0.4560
   280.000   -11.3774  1.0000
   292.000     0.0000  1.0000
   293.000     0.4547  0.0378
   294.315     1.0000  0.0000
   295.000     1.2627  0.0034
   296.000     1.6234  0.0145
   300.000     2.8401  0.0651
   320.000     6.1088  0.1797
   400.000     9.2386  0.2549
rough phonon damping: 2.5 cm^-1
damped R at LO: 0.1753
damped R at undamped null: 0.0136
same R from weak-damping law: 0.0151
damped minimum position: 294.63 cm^-1
damped minimum R: 0.0128
intensity decay depth at null, damped: 11.4 um
rough electron mass: 0.067 free-electron masses
electrons 1e+16 cm^-3: bare plasma 115.7 cm^-1
  upper null: 294.71 cm^-1; R at undoped null: 0.0018
electrons 1e+17 cm^-3: bare plasma 365.9 cm^-1
  upper null: 298.77 cm^-1; R at undoped null: 1.0000
rough stiffening of both modes on cooling: 4.0 cm^-1
  null then: 298.32 cm^-1; above its LO by 2.317 cm^-1
null shift for e_inf raised by 0.3: -0.068 cm^-1
rough band gap: 1.42 eV
null shift, electronic dispersion bound: -0.00152 cm^-1
undamped wafer of 350 um, R at LO: 0.99903
every check passed
```
